\section*{Heavy--light hole splitting under uniaxial stress}

Uniaxial stress splits the fourfold valence-band edge of a diamond-structure crystal into two pairs. This page derives the splitting for any stress direction, then asks how it responds when one condition is changed. The starting point is Si under a tensile stress of 0.1 GPa along [001].

\subsection*{Premises and conventions}

We keep the four $J=3/2$ states at the zone centre, work to first order in strain, and leave out the split-off pair until Change 4. Energies are electron energies, tensile stress $X$ is positive, $\varepsilon_{ij}$ is the tensor strain, and $\{A,B\}=(AB+BA)/2$. The strain Hamiltonian is
\begin{equation}
H=a_v\,\mathrm{tr}\,\varepsilon-b\sum_i\left(J_i^2-\tfrac54\right)\varepsilon_{ii}
-\frac{2d}{\sqrt3}\left(\{J_x,J_y\}\varepsilon_{xy}+\{J_y,J_z\}\varepsilon_{yz}+\{J_z,J_x\}\varepsilon_{zx}\right).
\label{eq:H}
\end{equation}

\subsection*{Derivation}

Call the part without $a_v$ $H'$. It is traceless, and multiplying out the $J=3/2$ matrices shows that its square is a multiple of the unit matrix:
\begin{equation}
H'^2=\frac{b^2}{2}\left[(\varepsilon_{xx}-\varepsilon_{yy})^2+(\varepsilon_{yy}-\varepsilon_{zz})^2+(\varepsilon_{zz}-\varepsilon_{xx})^2\right]
+d^2\left[\varepsilon_{xy}^2+\varepsilon_{yz}^2+\varepsilon_{zx}^2\right].
\label{eq:square}
\end{equation}
The levels are therefore two pairs at plus and minus the square root of this expression, and the splitting $\Delta E$ is twice that root.

For stress along the unit vector $(n_1,n_2,n_3)$, Hooke's law for a cubic crystal gives
\begin{equation}
\varepsilon_{ii}=X\left[S_{12}+(S_{11}-S_{12})n_i^2\right],\qquad
\varepsilon_{ij}=\tfrac12 S_{44}X\,n_in_j\quad(i\neq j).
\end{equation}
Let $Q=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2$. Since $n_1^2+n_2^2+n_3^2=1$, the three squared differences of the $n_i^2$ add up to $2-6Q$. With
\begin{equation}
\delta_{001}=2b(S_{11}-S_{12})X,\qquad \delta_{111}=\frac{d\,S_{44}X}{\sqrt3},
\end{equation}
the splitting obeys
\begin{equation}
\boxed{\Delta E^2=\delta_{001}^2+3\left(\delta_{111}^2-\delta_{001}^2\right)Q}
\label{eq:result}
\end{equation}
and the centre of the four levels moves by $a_v(S_{11}+2S_{12})X$, whatever the direction.

A sum of squares cannot be negative, so $2-6Q\ge0$ and $Q$ runs from 0 at [001] to $1/3$ at [111]. The splitting is monotonic in $Q$, so these two directions give its extremes. At [110], $Q=1/4$ and $\Delta E=\tfrac12\sqrt{\delta_{001}^2+3\delta_{111}^2}$.

\subsection*{Starting point}

The elastic constants are $C_{11}=165.64$, $C_{12}=63.94$ and $C_{44}=79.51$ GPa (compiled values, Oses 2018). They enter through $S_{11}-S_{12}=1/(C_{11}-C_{12})$, $S_{44}=1/C_{44}$ and $S_{11}+2S_{12}=1/(C_{11}+2C_{12})$. For the deformation potentials we assume $b=-2$ eV, $d=-5$ eV and $a_v=2$ eV, so the energies below belong to this model.

The splitting is 3.93 meV and the centre rises by 0.681 meV. For [001] stress, $H'=-\tfrac12\delta_{001}(J_z^2-\tfrac54)$, and the bracket is $+1$ for $m=\pm3/2$ (heavy holes) and $-1$ for $m=\pm1/2$ (light holes). Hence
\begin{equation}
E_{3/2}-E_{1/2}=-\delta_{001},
\label{eq:order}
\end{equation}
which is positive here because $b<0$ and $X>0$: the heavy-hole pair lies on top.

\subsection*{Change 1: what if the stress becomes $-0.2$ GPa?}

\textbf{Reasoning.} The stress is now compressive and twice as large. Both $\delta_{001}$ and the centre shift are linear in $X$, so both double and change sign. The splitting $\Delta E$ contains squares and keeps no memory of the sign, but the order of the pairs does: the light-hole pair moves to the top.

\textbf{Calculation.} Equation~(\ref{eq:order}) gives $E_{3/2}-E_{1/2}=-7.87$ meV, and the centre shift is $-1.36$ meV.

\subsection*{Change 2: what if the stress axis is turned to [110] or [111]?}

\textbf{Reasoning.} The sign of the effect is the sign of $\delta_{111}^2-\delta_{001}^2$. The two terms are equal, and the splitting is isotropic, when $|d|S_{44}=2\sqrt3\,|b|(S_{11}-S_{12})$, or
\begin{equation}
\left|\frac{d}{b}\right|=\frac{2\sqrt3\,C_{44}}{C_{11}-C_{12}}.
\label{eq:iso}
\end{equation}
The right-hand side is 2.71, while the assumed potentials have a ratio of 2.50. The shear response is thus too weak for isotropy, and turning the axis away from [001] reduces the splitting. Because $Q$ at [110] is three quarters of its value at [111], three quarters of the change in $\Delta E^2$ is already present at [110]. The centre does not move.

\textbf{Calculation.} The splitting becomes 3.71 meV at [110] and 3.63 meV at [111]. Relative to [001], these are reductions of 5.7\% and 7.7\%.

\subsection*{Change 3: what if $C_{44}$ is multiplied by 0.9?}

Keep $C_{11}$, $C_{12}$ and the deformation potentials fixed.

\textbf{Reasoning.} Stress along [001] produces no shear strain in the cubic axes, so the [001] splitting does not respond. At [111] the splitting is $|\delta_{111}|\propto1/C_{44}$, so it grows. Whether it overtakes the [001] value follows from Eq.~(\ref{eq:iso}): for the assumed $d/b$, isotropy needs $C_{44}=73.4$ GPa. The new value, 71.6 GPa, lies below this, so the anisotropy changes sign.

\textbf{Calculation.} The splittings are 3.93 meV at [001], 4.01 meV at [110] and 4.03 meV at [111]. The direction of smallest splitting has become [001].

\subsection*{Change 4: what if the split-off pair is included?}

Return to [001] and the original $C_{44}$. Let the split-off pair lie $\Delta_{\mathrm{so}}=44.0$ meV below the unstrained edge (compiled value, Ioffe Institute NSM archive, 300 K). We assume that strain acts on the orbital part of the states and leaves spin and spin--orbit coupling unchanged.

\textbf{Reasoning.} Stress along [001] conserves $m$. The heavy-hole pair has no split-off partner with the same $m$ and stays put. The light-hole pair has one below it and is pushed up. Under tension the light-hole pair is the lower of the two, so the splitting shrinks; under compression it is the upper, so the splitting grows. The symmetry between tension and compression is lost.

\textbf{Calculation.} Put $u=-\delta_{001}/2$, measured from the shifted centre. The orbitals $X$ and $Y$ have strain energy $u$, and $Z$ has $-2u$. The state $|3/2,1/2\rangle$ has weight $2/3$ on $Z$ and $|1/2,1/2\rangle$ has weight $1/3$, so with a suitable choice of phase their block is
\begin{equation}
\begin{pmatrix}-u&\sqrt2\,u\\ \sqrt2\,u&-\Delta_{\mathrm{so}}\end{pmatrix}.
\end{equation}
The heavy-hole pair is at $u$. Subtracting the upper eigenvalue gives
\begin{equation}
E_{3/2}-E_{1/2}=\tfrac12\left[\Delta_{\mathrm{so}}+3u-\sqrt{(\Delta_{\mathrm{so}}-u)^2+8u^2}\right]
=2u-\frac{2u^2}{\Delta_{\mathrm{so}}}+O(u^3).
\label{eq:six}
\end{equation}
The second-order term has size 0.176 meV. The full square-root expression gives a splitting of 3.75 meV under tension and 4.10 meV under compression of the same magnitude, against 3.93 meV for both in the four-state model.